Hole on Li_Zn in ZnO: a worked problem with margin notes

PROBLEM. A neutral Li acceptor on a Zn site is modelled as a hole shared among four O neighbours: site 0 lies along c (axial), sites 1, 2, 3 are basal. Assumed model parameters are the one-site relaxation energy E_p = 0.9 eV, basal offset δ = 20 meV (hole energy higher on basal sites), transfer J = 50 meV between every pair, and mode energy ħω = 50 meV. The temperature is T = 300 K. Find the Jahn–Teller energy at δ = 0, the absorption peaks and width, and the basal–basal hopping barrier.

SOLUTION

[Beside the energy] Let q_i be the local distortion at site i and n_i the hole occupation, Σn_i = 1. With stiffness K and coupling A > 0,
E = Σ(½Kq_i² − Aq_i n_i) + δ(n₁ + n₂ + n₃) + transfer,
where transfer has matrix elements −J. For fixed n_i the minimum is at q_i = An_i/K, and the lattice gains E_p Σn_i², with E_p = ½A²/K.

[Beside "non-symmetric modes"] For N equivalent sites, the symmetric mode S = Σq_i/√N couples as −AS/√N, wherever the hole sits. Its gain E_p/N therefore cannot favour one site. The other modes supply the rest:
E_JT = E_p(1 − 1/N) = 0.9 eV × 3/4 = 0.675 eV.

[Beside "small J"] Equal amplitudes on all four sites gain 3J from transfer but pay 3δ/4 in offset. This shared state lies above the relaxed axial state by
E_JT + 3δ/4 − 3J = 0.540 eV.

[Beside the peak] Peaks and width are taken to zeroth order in J. Light moves the hole while the q_i stay fixed. With the hole relaxed on site i, q_i = A/K and the other distortions vanish. Moving it to an equivalent site costs Aq_i = A²/K, so
E_opt = 2E_p = 2N E_JT/(N − 1).
This is 8/3 E_JT for N = 4 and 12/5 E_JT for N = 6. Here E_opt = 1.800 eV.

[Beside the axial site] The offset splits the peak into three:
axial → basal: E_opt + δ = 1.820 eV
basal → basal: E_opt = 1.800 eV
basal → axial: E_opt − δ = 1.780 eV

[Beside the width] The gap fluctuates as A(q_i − q_j). Each independent harmonic mode has variance ½(ħω/K) coth(ħω/2k_BT), and two modes contribute:
σ² = (A²/K) ħω coth(ħω/2k_BT) = E_opt ħω coth(ħω/2k_BT) = 0.120 eV².
The offset shifts the gap without changing σ². Treating the line as the Gaussian distribution of vertical gaps gives a full width at half maximum
√(8 ln 2) σ = 0.817 eV.

[Beside the barrier] Take two basal sites, leave the other two empty, and set u = K(q₁ − q₂)/A. Apart from a constant, the lower branch is
E₋(u) = E_opt u²/4 − √(E_opt² u²/4 + J²).
For 2J < E_opt its minima are at u² = 1 − 4J²/E_opt², with energy −E_opt/4 − J²/E_opt. The top between them, at u = 0, has energy −J. Hence
E_b = E_opt/4 − J + J²/E_opt = (E_opt − 2J)²/(4E_opt)
= 0.401 eV.
The common offset δ cancels because both sites are basal.